**Orbital angular momentum as a difference of two number operators**

The program examines $L_z=xp_y-yp_x=N_1-N_2$, where $N_1$ and $N_2$ are commuting number operators built from the Cartesian coordinates and momenta with an arbitrary length $b$. It asserts the commutators and the operator identity symbolically on a general function, and the eigenvalues and orthonormality of ten circular states. Matrices from Gauss–Hermite quadrature give integer eigenvalues of each component of $\mathbf L$, and $L^2=l(l+1)$ with integer $l$, in the oscillator shells examined. For the double-valued function $(x+iy)^{1/2}e^{-r^2/2}$ the program asserts a formal $N_1=-1/2$ after one lowering and a norm that diverges at the origin after two. For a Gaussian packet with centre $x_0$ and momentum $p_0$, it compares the distribution of $L_z$ from two Poisson counts with a direct angular projection. The two agree to about $4\times10^{-16}$ in probability, with mean $1.5\,\hbar$ and variance $2.281\,\hbar^2$.

## Check in Python

```python
"""
Result under test: orbital Lz = x p_y - y p_x equals N1 - N2, the difference
of two commuting oscillator number operators. With a domain that contains the
complete oscillator basis, its spectrum is the integers, and L^2 then has
eigenvalues l(l+1) with integer l only. The operator identity alone, without
that domain, does not exclude half-integers.
Symbols (hbar = 1): b = arbitrary length; q1,p1,q2,p2 = canonical pairs mixed
from x, y, p_x, p_y; a1,a2 = lowering operators; c1,c2 = their adjoints;
N1 = c1 a1, N2 = c2 a2.
Example: Gaussian packet centred at (x0, 0) with momentum p0 along y.
"""
import math
import numpy as np
import sympy as sp
from numpy.polynomial import hermite as herm
from scipy import constants
from scipy.integrate import quad
from scipy.stats import poisson

# ---------- operators as differential operators on functions of x, y ----------
x, y = sp.symbols("x y", real=True)
b = sp.symbols("b", positive=True)
I, root2 = sp.I, sp.sqrt(2)


def px(f):
    return -I * sp.diff(f, x)


def py(f):
    return -I * sp.diff(f, y)


def q1(f):
    return sp.expand((x * f / b + b * py(f)) / root2)


def q2(f):
    return sp.expand((x * f / b - b * py(f)) / root2)


def p1(f):
    return sp.expand((b * px(f) - y * f / b) / root2)


def p2(f):
    return sp.expand((b * px(f) + y * f / b) / root2)


def a1(f):
    return sp.expand((q1(f) + I * p1(f)) / root2)


def a2(f):
    return sp.expand((q2(f) + I * p2(f)) / root2)


def c1(f):
    return sp.expand((q1(f) - I * p1(f)) / root2)


def c2(f):
    return sp.expand((q2(f) - I * p2(f)) / root2)


def N1(f):
    return c1(a1(f))


def N2(f):
    return c2(a2(f))


def Lz(f):
    return sp.expand(x * py(f) - y * px(f))


def commutator(A, B, f):
    return sp.expand(A(B(f)) - B(A(f)))


F = sp.Function("F")(x, y)
pairs = [(q1, p1, I), (q2, p2, I), (q1, p2, 0), (q2, p1, 0),
         (q1, q2, 0), (p1, p2, 0), (N1, N2, 0)]
for A, B, value in pairs:
    assert sp.expand(commutator(A, B, F) - value * F) == 0
assert sp.expand(N1(F) - N2(F) - Lz(F)) == 0
oscillator = (b**2 * (px(px(F)) + py(py(F))) + (x**2 + y**2) * F / b**2) / 2
assert sp.expand(N1(F) + N2(F) + F - oscillator) == 0

# ---------- circular states: eigenvalues of Lz and orthonormality ----------
b_val = 1.5
gauss = sp.exp(-(x**2 + y**2) / (2 * b**2))
assert a1(gauss) == 0 and a2(gauss) == 0
line = np.linspace(-12, 12, 121)
gx, gy = np.meshgrid(line, line, indexing="ij")
samples = []
for n1 in range(4):
    for n2 in range(4 - n1):
        state = gauss
        for _ in range(n1):
            state = c1(state)
        for _ in range(n2):
            state = c2(state)
        assert sp.expand(Lz(state) - (n1 - n2) * state) == 0
        numeric = sp.lambdify((x, y), state.subs(b, sp.Rational(3, 2)), "numpy")
        norm = math.sqrt(math.pi * math.factorial(n1) * math.factorial(n2)) * b_val
        samples.append((numeric(gx, gy) / norm).astype(complex).ravel())
samples = np.array(samples)
gram = samples.conj() @ samples.T * (line[1] - line[0])**2
gram_error = np.abs(gram - np.eye(len(samples))).max()
assert gram_error < 1e-10

# ---------- completeness of Hermite functions, tried on a shifted sech ----------
s = np.linspace(-25, 25, 5001)
ds = s[1] - s[0]
target = 1 / np.cosh(s - 0.5)
target /= math.sqrt(np.sum(target**2) * ds)
h_prev, h_now = np.zeros_like(s), math.pi**-0.25 * np.exp(-s**2 / 2)
weights = []
for n in range(80):
    weights.append((np.sum(h_now * target) * ds)**2)
    h_next = math.sqrt(2 / (n + 1)) * s * h_now - math.sqrt(n / (n + 1)) * h_prev
    h_prev, h_now = h_now, h_next
missing = {n: 1 - sum(weights[:n]) for n in (5, 20, 80)}
assert missing[5] > missing[20] > missing[80] and abs(missing[80]) < 1e-6


# ---------- Cartesian matrix elements by Gauss-Hermite quadrature ----------
def position_momentum(size):
    nodes, w = herm.hermgauss(40)
    values, slopes = [], []
    for n in range(size):
        coef = np.zeros(n + 1)
        coef[n] = 1 / math.sqrt(2.0**n * math.factorial(n) * math.sqrt(math.pi))
        v = herm.hermval(nodes, coef)
        values.append(v)
        slopes.append(herm.hermval(nodes, herm.hermder(coef)) - nodes * v)
    values, slopes = np.array(values), np.array(slopes)
    return (values * w * nodes) @ values.T, -1j * (values * w) @ slopes.T


size2 = 9
X, P = position_momentum(size2)
Lz_plane = np.kron(X, P) - np.kron(P, X)
total2 = np.add.outer(np.arange(size2), np.arange(size2)).ravel()
plane_spectra = {}
for N in range(7):
    inside = np.where(total2 == N)[0]
    outside = np.where(total2 != N)[0]
    assert np.abs(Lz_plane[np.ix_(outside, inside)]).max() < 1e-10
    plane_spectra[N] = np.linalg.eigvalsh(Lz_plane[np.ix_(inside, inside)])
    assert np.allclose(plane_spectra[N], np.arange(-N, N + 1, 2), atol=1e-10)

size3 = 6
X, P = position_momentum(size3)
E = np.eye(size3)


def kron3(A, B, C):
    return np.kron(np.kron(A, B), C)


L_space = [kron3(E, X, P) - kron3(E, P, X),
           kron3(P, E, X) - kron3(X, E, P),
           kron3(X, P, E) - kron3(P, X, E)]
levels = np.arange(size3)
total3 = np.add.outer(np.add.outer(levels, levels), levels).ravel()
L2_content = {}
for N in range(5):
    inside = np.where(total3 == N)[0]
    outside = np.where(total3 != N)[0]
    blocks = []
    for L in L_space:
        assert np.abs(L[np.ix_(outside, inside)]).max() < 1e-10
        blocks.append(L[np.ix_(inside, inside)])
    for component in blocks:
        m_found = np.linalg.eigvalsh(component)
        assert np.abs(m_found - np.round(m_found)).max() < 1e-9
        for m in range(-N - 1, N + 2):
            expected = (N - abs(m)) // 2 + 1 if abs(m) <= N else 0
            assert np.sum(np.abs(m_found - m) < 1e-6) == expected
    L2_found = np.linalg.eigvalsh(sum(B @ B for B in blocks))
    L2_expected = sorted(l * (l + 1) for l in range(N, -1, -2)
                         for _ in range(2 * l + 1))
    assert np.allclose(L2_found, L2_expected, atol=1e-9)
    vals, counts = np.unique(np.round(L2_found, 6) + 0.0, return_counts=True)
    L2_content[N] = list(zip(vals, counts))

# ---------- double-valued function: the ladder leaves the Hilbert space ----------
u = x + I * y
chi = sp.sqrt(u) * gauss
lowered = a1(chi)
lowered_twice = a1(lowered)


def numeric_function(expr):
    return sp.lambdify((x, y), expr.subs(b, 1), "numpy")


px_pts = np.array([0.4, 1.1, 0.7, -0.5])
py_pts = np.array([0.3, -0.6, 1.2, 0.9])


def formal_eigenvalue(operator, f):
    ratio = (numeric_function(operator(f))(px_pts, py_pts)
             / numeric_function(f)(px_pts, py_pts))
    assert np.abs(ratio - ratio[0]).max() < 1e-9
    return ratio[0].real


Lz_chi = formal_eigenvalue(Lz, chi)
N1_chi = formal_eigenvalue(N1, chi)
N1_lowered = formal_eigenvalue(N1, lowered)
assert np.abs(numeric_function(a2(chi))(px_pts, py_pts)).max() < 1e-12
assert abs(Lz_chi - 0.5) < 1e-9 and abs(N1_chi - 0.5) < 1e-9
assert abs(N1_lowered + 0.5) < 1e-9


def norm_outside(expr, radius):
    f = numeric_function(expr)

    def integrand(t):
        r = math.exp(t)
        return 2 * math.pi * r**2 * abs(f(r * math.cos(0.7), r * math.sin(0.7)))**2
    return quad(integrand, math.log(radius), math.log(7.0), limit=400)[0]


norm_chi = norm_outside(chi, 1e-10)
ratio_once = norm_outside(lowered, 1e-10) / norm_chi
assert abs(ratio_once - 0.5) < 1e-7
cut_norms = {}
for eps in (1e-1, 1e-2, 1e-3):
    cut_norms[eps] = norm_outside(lowered_twice, eps) / norm_chi
    leading = (1 / eps - math.sqrt(math.pi)) / (4 * math.sqrt(math.pi))
    assert abs(cut_norms[eps] - leading) < eps   # neglected terms are O(eps)
# an integer power of x + i y is lowered to exactly zero instead
assert sp.expand(a1(a1(sp.expand(u * gauss)))) == 0

# ---------- worked example: packet with half-integer mean ----------
x0, p0 = 3.0, 0.5
X0, P0 = sp.symbols("X0 P0", real=True)
packet = sp.exp(-((x - X0)**2 + y**2) / (2 * b**2) + I * P0 * y)
assert sp.simplify(a1(packet) / packet - (X0 / b + b * P0) / 2) == 0
assert sp.simplify(a2(packet) / packet - (X0 / b - b * P0) / 2) == 0
alpha1 = (x0 / b_val + b_val * p0) / 2
alpha2 = (x0 / b_val - b_val * p0) / 2

nodes, w = np.polynomial.legendre.leggauss(240)
r = 8.0 * (nodes + 1)
wr = 8.0 * w
n_phi = 256
phi = 2 * math.pi * np.arange(n_phi) / n_phi
rx, ry = np.outer(r, np.cos(phi)), np.outer(r, np.sin(phi))
psi = np.exp(-((rx - x0)**2 + ry**2) / (2 * b_val**2) + 1j * p0 * ry)
psi /= math.sqrt(math.pi) * b_val
angular = np.fft.fft(psi, axis=1) / n_phi
m_list = np.arange(-25, 36)
prob_projection = np.array([2 * math.pi * np.sum(wr * r * np.abs(angular[:, m % n_phi])**2)
                            for m in m_list])
n2_list = np.arange(80)
prob_poisson = np.array([np.sum(poisson.pmf(n2_list + m, alpha1**2)
                                * poisson.pmf(n2_list, alpha2**2)) for m in m_list])
difference = np.abs(prob_projection - prob_poisson).max()
assert difference < 1e-9
mean = np.sum(m_list * prob_projection)
variance = np.sum(m_list**2 * prob_projection) - mean**2
assert abs(np.sum(prob_projection) - 1) < 1e-9
assert abs(mean - x0 * p0) < 1e-8
assert abs(variance - (alpha1**2 + alpha2**2)) < 1e-7

# ---------- output ----------
print("Circular states tested (n1+n2 <= 3):", len(samples))
print(f"Largest error of their overlap matrix: {gram_error:.1e}")
for n, value in missing.items():
    print(f"Weight of shifted sech missed by {n} Hermite functions: {value:.2e}")
for N in (3, 4):
    text = ", ".join(f"{v:.6f}" for v in np.round(plane_spectra[N], 9) + 0.0)
    print(f"Lz eigenvalues, plane shell N={N} (hbar): {text}")
for N in (3, 4):
    text = ", ".join(f"{v:.4f} (x{c})" for v, c in L2_content[N])
    print(f"L^2 eigenvalues, space shell N={N} (hbar^2): {text}")
print("Double-valued chi = (x+iy)^(1/2) exp(-r^2/2), lengths in units of b:")
print(f"  formal Lz of chi (hbar): {Lz_chi:.4f}")
print(f"  formal N1 of chi: {N1_chi:.4f}")
print(f"  formal N1 of a1 chi: {N1_lowered:.4f}")
print(f"  norm^2 of a1 chi / norm^2 of chi: {ratio_once:.6f}")
for eps, value in cut_norms.items():
    print(f"  norm^2 of a1 a1 chi outside r={eps:g}, same ratio: {value:.4f}")
print(f"Packet: x0 = {x0} bohr, b = {b_val} bohr, p0 = {p0} hbar/bohr")
print(f"alpha1 = {alpha1:.4f}, alpha2 = {alpha2:.4f}")
print(f"Mean n1 = {alpha1**2:.6f}, mean n2 = {alpha2**2:.6f}")
for m in range(-3, 8):
    k = int(np.where(m_list == m)[0][0])
    print(f"P(Lz = {m:2d} hbar): Poisson {prob_poisson[k]:.6f}, "
          f"projection {prob_projection[k]:.6f}")
print(f"Largest difference of the two distributions: {difference:.1e}")
print(f"Mean Lz from projection: {mean:.6f} hbar = {mean * constants.hbar:.5e} J s")
print(f"Variance of Lz from projection: {variance:.6f} hbar^2")
print(f"Standard deviation of Lz: {math.sqrt(variance):.4f} hbar")
print("no test failed")
```

Printed output:

```
Circular states tested (n1+n2 <= 3): 10
Largest error of their overlap matrix: 7.2e-15
Weight of shifted sech missed by 5 Hermite functions: 4.44e-03
Weight of shifted sech missed by 20 Hermite functions: 1.01e-05
Weight of shifted sech missed by 80 Hermite functions: 3.23e-11
Lz eigenvalues, plane shell N=3 (hbar): -3.000000, -1.000000, 1.000000, 3.000000
Lz eigenvalues, plane shell N=4 (hbar): -4.000000, -2.000000, 0.000000, 2.000000, 4.000000
L^2 eigenvalues, space shell N=3 (hbar^2): 2.0000 (x3), 12.0000 (x7)
L^2 eigenvalues, space shell N=4 (hbar^2): 0.0000 (x1), 6.0000 (x5), 20.0000 (x9)
Double-valued chi = (x+iy)^(1/2) exp(-r^2/2), lengths in units of b:
  formal Lz of chi (hbar): 0.5000
  formal N1 of chi: 0.5000
  formal N1 of a1 chi: -0.5000
  norm^2 of a1 chi / norm^2 of chi: 0.500000
  norm^2 of a1 a1 chi outside r=0.1, same ratio: 1.1746
  norm^2 of a1 a1 chi outside r=0.01, same ratio: 13.8562
  norm^2 of a1 a1 chi outside r=0.001, same ratio: 140.7975
Packet: x0 = 3.0 bohr, b = 1.5 bohr, p0 = 0.5 hbar/bohr
alpha1 = 1.3750, alpha2 = 0.6250
Mean n1 = 1.890625, mean n2 = 0.390625
P(Lz = -3 hbar): Poisson 0.001217, projection 0.001217
P(Lz = -2 hbar): Poisson 0.009899, projection 0.009899
P(Lz = -1 hbar): Poisson 0.056570, projection 0.056570
P(Lz =  0 hbar): Poisson 0.192728, projection 0.192728
P(Lz =  1 hbar): Poisson 0.273798, projection 0.273798
P(Lz =  2 hbar): Poisson 0.231883, projection 0.231883
P(Lz =  3 hbar): Poisson 0.137941, projection 0.137941
P(Lz =  4 hbar): Poisson 0.062930, projection 0.062930
P(Lz =  5 hbar): Poisson 0.023233, projection 0.023233
P(Lz =  6 hbar): Poisson 0.007196, projection 0.007196
P(Lz =  7 hbar): Poisson 0.001919, projection 0.001919
Largest difference of the two distributions: 4.4e-16
Mean Lz from projection: 1.500000 hbar = 1.58186e-34 J s
Variance of Lz from projection: 2.281250 hbar^2
Standard deviation of Lz: 1.5104 hbar
no test failed
```
